# Hill-de Boer Isotherm and Critical Point of a Mobile Adsorbed Layer: a numerical check

```python
"""
Result under test: a mobile adsorbed layer with spreading pressure
    phi = kT*s/(1 - b*s) - a*s**2,      s = molecules per area, theta = b*s,
in equilibrium with an ideal gas obeys the Hill-de Boer isotherm
    p = p0(T) * theta/(1-theta) * exp(theta/(1-theta) - 2*a*theta/(b*kT)),
with critical coverage theta = 1/3 and critical temperature kT = 8a/(27b).
a: attraction constant (eV nm^2), b: excluded area per molecule (nm^2),
p0: pressure scale (Torr) set by binding energy and thermal wavelength.
Lengths are in nm, energies in eV. Example: C4F8 on cold SiO2, rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, i0

# ---------- inputs (rough, round model parameters) ----------
a = 0.025
b = 0.5
binding = 0.22            # eV, depth of the surface well
frequency = 1.0e12        # Hz, vibration normal to the surface
T_cold, T_warm = 150.0, 190.0
T_chamber = 300.0         # K, gas temperature in the chamber
corrugation = 0.02        # eV, barrier along one surface direction
binding_second = 0.15     # eV, binding on top of the first layer
well_range = 1.8          # square-well range in units of the disk diameter
mass_u = 4 * 12.011 + 8 * 18.998
mass = mass_u * const.atomic_mass
kB = const.k / const.e
torr_per_unit = const.e * 1e27 / const.torr     # eV/nm^3 to Torr


def wavelength(T):
    return const.h / np.sqrt(2 * np.pi * mass * const.k * T) * 1e9


def q_normal(T):
    return 1 / (2 * np.sinh(const.h * frequency / (2 * const.k * T)))


def p_scale(T):
    kT = kB * T
    return (kT / (wavelength(T) * b * q_normal(T))
            * np.exp(-binding / kT) * torr_per_unit)


def log_reduced(theta, T):
    return (np.log(theta / (1 - theta)) + theta / (1 - theta)
            - 2 * a * theta / (b * kB * T))


def pressure(theta, T):
    return p_scale(T) * np.exp(log_reduced(theta, T))


def phi_vdw(theta, kT):
    return kT * theta / (b * (1 - theta)) - a * (theta / b)**2


def phi_scaled_particle(theta, kT):
    return kT * theta / (b * (1 - theta / 2)**2) - a * (theta / b)**2


def phi_localized(theta, kT):
    return -kT * np.log(1 - theta) / b - a * (theta / b)**2


def slope(function, x, step=1e-4):
    return (function(x + step) - function(x - step)) / (2 * step)


def log_Q(N, area, T):
    kT = kB * T
    site = q_normal(T) * np.exp(binding / kT) / wavelength(T)**2
    return (N * np.log((area - N * b) * site) - gammaln(N + 1)
            + a * N**2 / (area * kT))


# ---------- vibrational factor from an explicit sum over levels ----------
levels = np.arange(2000) + 0.5
level_sum = np.exp(-levels * const.h * frequency / (const.k * T_cold)).sum()
assert abs(level_sum / q_normal(T_cold) - 1) < 1e-10

# ---------- isotherm from the Gibbs equation by quadrature ----------
for T in (T_cold, T_warm, 400.0):
    for end in (0.2, 0.5, 0.75):
        integral = quad(lambda t: b / (t * kB * T)
                        * slope(lambda x: phi_vdw(x, kB * T), t),
                        0.02, end, epsabs=1e-9)[0]
        direct = log_reduced(end, T) - log_reduced(0.02, T)
        assert abs(integral - direct) < 1e-5

# ---------- partition function: spreading pressure and absolute p ----------
N = 1.0e6
for T in (T_cold, T_warm):
    for theta in (0.1, 1 / 3, 0.7):
        area = N * b / theta
        h_area = 1e-4 * area
        phi_Q = kB * T * (log_Q(N, area + h_area, T)
                          - log_Q(N, area - h_area, T)) / (2 * h_area)
        assert abs(phi_Q - phi_vdw(theta, kB * T)) < 1e-6 * kB * T / b
        mu_layer = -(log_Q(N + 1, area, T) - log_Q(N - 1, area, T)) / 2
        volume = N * kB * T / (pressure(theta, T) / torr_per_unit)

        def log_Q_gas(n):
            return n * np.log(volume / wavelength(T)**3) - gammaln(n + 1)
        mu_gas = -(log_Q_gas(N + 1) - log_Q_gas(N - 1)) / 2
        assert abs(mu_layer - mu_gas) < 1e-5


# ---------- critical points found from the equations of state ----------
def critical_point(phi):
    def lowest(kT):
        return minimize_scalar(
            lambda t: slope(lambda x: phi(x, kT), t),
            bounds=(0.01, 0.9), method="bounded", options={"xatol": 1e-9})
    kT = brentq(lambda e: lowest(e).fun, 0.1 * a / b, 0.9 * a / b)
    return lowest(kT).x, kT


theta_c, kT_c = critical_point(phi_vdw)
assert abs(theta_c - 1 / 3) < 1e-4
assert abs(kT_c / (8 * a / (27 * b)) - 1) < 1e-6
T_c = kT_c / kB
phi_c = phi_vdw(theta_c, kT_c)
assert abs(phi_c / (a / (27 * b**2)) - 1) < 1e-5
reduced_pc = np.exp(log_reduced(theta_c, T_c))
assert abs(reduced_pc / (np.exp(-1.75) / 2) - 1) < 1e-5
theta_loc, kT_loc = critical_point(phi_localized)
assert abs(theta_loc - 0.5) < 1e-4
assert abs(kT_loc / (a / (2 * b)) - 1) < 1e-6
theta_sp, kT_sp = critical_point(phi_scaled_particle)
assert abs(theta_sp - 2 * (np.sqrt(7) - 2) / 3) < 1e-4

# ---------- loop below, and no loop above, the critical temperature ----------
grid = np.linspace(0.001, 0.95, 200001)
assert np.all(np.diff(log_reduced(grid, 1.001 * T_c)) > 0)
assert np.any(np.diff(log_reduced(grid, 0.999 * T_c)) < 0)


def spinodal_condition(t):
    return t * (1 - t)**2 - b * kB * T_cold / (2 * a)


spin_low = brentq(spinodal_condition, 1e-6, 1 / 3)
spin_high = brentq(spinodal_condition, 1 / 3, 1 - 1e-6)
signs = np.sign(np.diff(log_reduced(grid, T_cold)))
turns = grid[1:-1][signs[1:] != signs[:-1]]
assert len(turns) == 2
assert np.allclose(turns, [spin_low, spin_high], atol=2e-5)


# ---------- coexistence: equal gas pressure and equal spreading pressure ----
def branches(x):
    low = brentq(lambda t: log_reduced(t, T_cold) - x, 1e-9, spin_low)
    high = brentq(lambda t: log_reduced(t, T_cold) - x, spin_high, 0.999)
    return low, high


def phi_difference(x):
    low, high = branches(x)
    return phi_vdw(high, kB * T_cold) - phi_vdw(low, kB * T_cold)


x_min = log_reduced(spin_high, T_cold) + 1e-9
x_max = log_reduced(spin_low, T_cold) - 1e-9
x_co = brentq(phi_difference, x_min, x_max, xtol=1e-13)
dilute, dense = branches(x_co)
p_co = p_scale(T_cold) * np.exp(x_co)
equal_area = quad(lambda t: log_reduced(t, T_cold) - x_co, dilute, dense)[0]
assert abs(equal_area) < 1e-8

# independent road: lower convex hull of the free energy -ln Q
cells = 100000
numbers = np.arange(10, 95000, 10, dtype=float)
free = -log_Q(numbers, cells * b, T_cold)
hull = []
for point in zip(numbers, free):
    while len(hull) > 1:
        (x1, y1), (x2, y2) = hull[-2], hull[-1]
        if (y2 - y1) * (point[0] - x2) >= (point[1] - y2) * (x2 - x1):
            hull.pop()
        else:
            break
    hull.append(point)
hull = np.array(hull)
longest = np.argmax(np.diff(hull[:, 0]))
ends = hull[longest:longest + 2]
assert np.allclose(ends[:, 0] / cells, [dilute, dense], atol=2e-3)
mu_hull = (ends[1, 1] - ends[0, 1]) / (ends[1, 0] - ends[0, 0])
p_hull = (kB * T_cold / wavelength(T_cold)**3 * np.exp(mu_hull)
          * torr_per_unit)
assert abs(p_hull / p_co - 1) < 1e-3

# ---------- steepest response above the critical temperature ----------
response = np.diff(grid) / np.diff(log_reduced(grid, T_warm))
steepest = response.max()
assert abs(steepest / (4 / 27 * T_warm / (T_warm - T_c)) - 1) < 1e-4
assert abs(grid[np.argmax(response)] - 1 / 3) < 1e-3

# ---------- pair interaction: virial coefficient of a square well ----------
diameter = np.sqrt(2 * b / np.pi)
depth = a / (b * (well_range**2 - 1))


def second_virial(kT):
    core = quad(lambda r: np.pi * r, 0, diameter)[0]
    well = quad(lambda r: -np.pi * r * np.expm1(depth / kT),
                diameter, well_range * diameter)[0]
    return core + well


hot = 1000 * depth
assert abs(second_virial(hot) - (b - a / hot)) < 1e-5 * b
virial_full = second_virial(kB * T_cold) / b
virial_vdw = 1 - a / (b * kB * T_cold)
close_packed = b / (np.sqrt(3) / 2 * diameter**2)


# ---------- fluctuations: square lattice gas by transfer matrices ----------
def scaled_gap(K, width):
    states = np.arange(2**width)
    spins = 1 - 2 * ((states[:, None] >> np.arange(width)) & 1)
    ring = np.exp(0.5 * K * (spins * np.roll(spins, 1, axis=1)).sum(axis=1))
    matrix = ring[:, None] * np.exp(K * spins @ spins.T) * ring[None, :]
    values = np.linalg.eigvalsh(matrix)
    return width * np.log(values[-1] / values[-2])


K_c = brentq(lambda K: scaled_gap(K, 7) - scaled_gap(K, 6), 0.3, 0.6,
             xtol=1e-8)
assert abs(K_c / (0.5 * np.log(1 + np.sqrt(2))) - 1) < 0.01
fluctuation_ratio = 1 / (4 * K_c)      # mean field has kT = 4J

# ---------- corrugation, second layer, warm chamber gas ----------
kT = kB * T_cold
one_direction = quad(lambda u: np.exp(-corrugation / (2 * kT)
                                      * np.cos(2 * np.pi * u)), 0, 1)[0]
henry_factor = one_direction**2
assert abs(henry_factor / i0(corrugation / (2 * kT))**2 - 1) < 1e-8
second_layer = np.exp(x_co) * np.exp(-(binding - binding_second) / kT)


def flux_per_pascal(T):
    speed = np.sqrt(const.k * T / mass)
    mean = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                0, 12)[0]
    return mean * speed / (const.k * T)


warm_factor = flux_per_pascal(T_cold) / flux_per_pascal(T_chamber)
assert abs(warm_factor / np.sqrt(T_chamber / T_cold) - 1) < 1e-8

# ---------- printed numbers ----------


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("attraction constant a", a, "eV nm^2")
show("excluded area b", b, "nm^2")
show("binding energy", binding, "eV")
show("normal vibration", frequency / 1e12, "THz")
show("molecular mass", mass_u, "u")
show("critical coverage", theta_c)
show("critical density", theta_c / b, "nm^-2")
show("critical kT", kT_c * 1000, "meV")
show("critical temperature", T_c, "K")
show("critical spreading pressure", phi_c * 1000, "meV/nm^2")
show("critical p/p0", reduced_pc)
show("critical gas pressure", p_scale(T_c) * reduced_pc * 1000, "mTorr")
show("cold surface temperature", T_cold, "K")
show("kT, cold", kT * 1000, "meV")
show("2a/(b kT), cold", 2 * a / (b * kT))
show("thermal wavelength, cold", wavelength(T_cold), "nm")
show("vibrational factor, cold", q_normal(T_cold))
show("pressure scale p0, cold", p_scale(T_cold) * 1000, "mTorr")
show("condensation p/p0, cold", np.exp(x_co))
show("condensation pressure, cold", p_co * 1000, "mTorr")
show("dilute coexisting coverage", dilute)
show("dense coexisting coverage", dense)
show("lower spinodal coverage", spin_low)
show("upper spinodal coverage", spin_high)
show("pressure at lower spinodal", pressure(spin_low, T_cold)*1000, "mTorr")
show("pressure at upper spinodal", pressure(spin_high, T_cold)*1000, "mTorr")
half = brentq(lambda t: pressure(t, T_cold) - p_co / 2, 1e-9, spin_low)
double = brentq(lambda t: pressure(t, T_cold) - 2 * p_co, spin_high, 0.999)
show("coverage at half condensation pressure", half)
show("coverage at twice condensation pressure", double)
show("warmer surface temperature", T_warm, "K")
show("pressure scale p0, warmer", p_scale(T_warm) * 1000, "mTorr")
for t in (0.1, 0.2, 1 / 3, 0.5, 0.6):
    show(f"pressure at coverage {t:.3f}, warmer",
         pressure(t, T_warm) * 1000, "mTorr")
show("steepest d(theta)/d(ln p), warmer", steepest)
show("localized layer: critical coverage", theta_loc)
show("localized layer: critical temperature", kT_loc / kB, "K")
show("scaled particle: critical coverage", theta_sp)
show("scaled particle: critical temperature", kT_sp / kB, "K")
show("lattice gas: numerical/mean-field critical T", fluctuation_ratio, "", 3)
show("critical T times that ratio", T_c * fluctuation_ratio, "K", 3)
show("equivalent disk diameter", diameter, "nm")
show("b times close-packed density", close_packed)
show("critical density/close-packed density", theta_c / close_packed)
show("square-well range/diameter", well_range)
show("square-well depth", depth * 1000, "meV")
show("second virial/b, van der Waals, cold", virial_vdw)
show("second virial/b, full square well, cold", virial_full)
show("corrugation barrier", corrugation * 1000, "meV")
show("Henry constant factor from corrugation", henry_factor)
show("second-layer binding energy", binding_second, "eV")
show("second-layer coverage at condensation", second_layer, "", 2)
show("chamber gas temperature", T_chamber, "K")
show("pressure factor for warm chamber gas", warm_factor)
show("condensation pressure, warm gas", p_co * warm_factor * 1000, "mTorr")
print("checks complete")
```

It prints:

```
attraction constant a: 0.025 eV nm^2
excluded area b: 0.5 nm^2
binding energy: 0.22 eV
normal vibration: 1 THz
molecular mass: 200 u
critical coverage: 0.3333
critical density: 0.6667 nm^-2
critical kT: 14.81 meV
critical temperature: 171.9 K
critical spreading pressure: 3.704 meV/nm^2
critical p/p0: 0.08689
critical gas pressure: 32.71 mTorr
cold surface temperature: 150 K
kT, cold: 12.93 meV
2a/(b kT), cold: 7.736
thermal wavelength, cold: 0.01008 nm
vibrational factor, cold: 3.112
pressure scale p0, cold: 40.19 mTorr
condensation p/p0, cold: 0.06198
condensation pressure, cold: 2.491 mTorr
dilute coexisting coverage: 0.1212
dense coexisting coverage: 0.5812
lower spinodal coverage: 0.204
upper spinodal coverage: 0.4823
pressure at lower spinodal: 2.746 mTorr
pressure at upper spinodal: 2.278 mTorr
coverage at half condensation pressure: 0.03857
coverage at twice condensation pressure: 0.7166
warmer surface temperature: 190 K
pressure scale p0, warmer: 1625 mTorr
pressure at coverage 0.100, warmer: 109.6 mTorr
pressure at coverage 0.200, warmer: 153.8 mTorr
pressure at coverage 0.333, warmer: 174.9 mTorr
pressure at coverage 0.500, warmer: 208.4 mTorr
pressure at coverage 0.600, warmer: 279.9 mTorr
steepest d(theta)/d(ln p), warmer: 1.557
localized layer: critical coverage: 0.5
localized layer: critical temperature: 290.1 K
scaled particle: critical coverage: 0.4305
scaled particle: critical temperature: 198.7 K
lattice gas: numerical/mean-field critical T: 0.569
critical T times that ratio: 97.8 K
equivalent disk diameter: 0.5642 nm
b times close-packed density: 1.814
critical density/close-packed density: 0.1838
square-well range/diameter: 1.8
square-well depth: 22.32 meV
second virial/b, van der Waals, cold: -2.868
second virial/b, full square well, cold: -9.355
corrugation barrier: 20 meV
Henry constant factor from corrugation: 1.335
second-layer binding energy: 0.15 eV
second-layer coverage at condensation: 0.00028
chamber gas temperature: 300 K
pressure factor for warm chamber gas: 1.414
condensation pressure, warm gas: 3.523 mTorr
checks complete
```
